# Induction time of HF-nitric silicon etching with a nitrous acid autocatalyst: test program

```python
# Result under test: nitrous acid (b) grows from finite nitric acid (a) by
#   da/dt = -k a b,  db/dt = k a b,  a + b = c0 = a0 + b0.
# Time to reach b_star: t = ln(a0*b_star/(b0*(c0-b_star)))/(k*c0),
# which for small b0 falls by ln(10)/(k*a0) per decade of b0.
# Concentrations: mol/L; time: s; lengths: cm unless a name says otherwise.
# h: liquid volume per wafer area; delta: stagnant film; D: diffusivity.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

a0, k, b_star = 2.0, 0.01, 0.1
h, delta, D = 0.1, 1e-3, 2e-5
gamma = k * a0
molar_volume = sc.value('molar volume of silicon') * 1e6  # cm3/mol
um_per_molar = h * molar_volume * 10.0  # micrometres per mol/L converted


def close(x, y, rel):
    assert abs(x - y) <= rel * abs(y), (x, y, rel)


def integrate(rhs, start, t_end, event=None):
    return solve_ivp(rhs, (0, t_end), start, method='DOP853', rtol=1e-10,
                     atol=1e-14, events=event, dense_output=True)


def crossing_time(rhs, start):
    def reached(t, y):
        return y[1] - b_star
    reached.terminal = True
    reached.direction = 1
    run = integrate(rhs, start, 5000.0, reached)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


def time_by_quadrature(rate, b0):
    # integration over ln(b) resolves the slow early growth
    def integrand(u):
        b = np.exp(u)
        return b / rate(b, b0)
    return quad(integrand, np.log(b0), np.log(b_star),
                epsabs=1e-10, epsrel=1e-10, limit=200)[0]


def basic(t, y):
    r = k * y[0] * y[1]
    return [-r, r]


def exact_time(b0):
    c0 = a0 + b0
    return np.log(a0 * b_star / (b0 * (c0 - b_star))) / (k * c0)


def log_time(b0):
    return (np.log(b_star / b0) + np.log(a0 / (a0 - b_star))) / gamma


# Threshold times: integrated equations against the closed form
doses = [1e-5, 1e-4, 1e-3, 1e-2]
integrated = [crossing_time(basic, [a0, b]) for b in doses]
for b, t in zip(doses, integrated):
    close(t, exact_time(b), 1e-6)
    close(t, log_time(b), 0.01)
decade = np.log(10) / gamma
close(integrated[0] - integrated[1], decade, 1e-3)

# First correction to the logarithmic law
b_test = 1e-3
L = np.log(a0 * b_star / (b_test * (a0 - b_star)))
correction = -b_test / gamma * (L / a0 + 1 / (a0 - b_star))
close(integrated[2] - log_time(b_test), correction, 0.01)

# Whole time course, rate maximum and etched depth
b_ref = 1e-4
c_ref = a0 + b_ref
t_ref = integrated[1]
run = integrate(basic, [a0, b_ref], 1000.0)
for t in [100.0, 300.0, 500.0, 700.0]:
    logistic = c_ref / (1 + a0 / b_ref * np.exp(-k * c_ref * t))
    close(run.sol(t)[1], logistic, 1e-6)


def etch_rate(t):  # micrometres per second
    a, b = run.sol(t)
    return um_per_molar * k * a * b


best = minimize_scalar(lambda t: -etch_rate(t), bounds=(300, 700),
                       method='bounded', options={'xatol': 1e-5})
t_peak = np.log(a0 / b_ref) / (k * c_ref)
peak_rate = um_per_molar * k * c_ref**2 / 4
assert abs(best.x - t_peak) < 0.1
close(-best.fun, peak_rate, 1e-6)
depth = um_per_molar * (b_star - b_ref)
close(quad(etch_rate, 0, t_ref, limit=200)[0], depth, 1e-5)

# Unlimited nitric acid: depletion delay is the difference
t_unlimited = crossing_time(lambda t, y: [0, gamma * y[1]], [a0, b_ref])
delay = np.log(a0 / (a0 - b_star)) / gamma
assert abs(t_ref - t_unlimited - delay) < 0.03  # terms of order b0


# Second-order autocatalysis must not show the same logarithm
def second_order(b, b0):
    return k / b_star * (a0 + b0 - b) * b**2


second_ratio = (time_by_quadrature(second_order, 1e-5)
                / time_by_quadrature(second_order, 1e-4))
assert 9.9 < second_ratio < 10.1

# Uncatalysed production
k0 = 1e-8
beta = k0 / k


def seeded(t, y):
    r = (k * y[1] + k0) * y[0]
    return [-r, r]


def seeded_time(b0):
    c0 = a0 + b0
    top = (b_star + beta) * a0
    return np.log(top / ((b0 + beta) * (c0 - b_star))) / (k * (c0 + beta))


ceiling = crossing_time(seeded, [a0, 0.0])
seeded_low = crossing_time(seeded, [a0, 1e-5])
close(ceiling, seeded_time(0.0), 1e-6)
close(seeded_low, seeded_time(1e-5), 1e-6)

# First-order loss of nitrous acid
loss = 1e-3


def with_loss(strength):
    def rhs(t, y):
        r = k * y[0] * y[1]
        return [-r, r - strength * y[1]]
    return rhs


low, high = 1e-6, 1e-5
loss_decade = (crossing_time(with_loss(loss), [a0, low])
               - crossing_time(with_loss(loss), [a0, high]))
close(loss_decade, np.log(10) / (gamma - loss), 1e-3)
quenched = integrate(with_loss(1.5 * gamma), [a0, b_ref], 1000.0)
assert np.max(quenched.y[1]) <= b_ref * (1 + 1e-9)

# Film transport, slow step at the surface
kappa = k * h * delta / D


def film_rate(b, b0):
    a = a0 + b0 - b
    B = 1 - kappa * (a - b)
    root = np.sqrt(B**2 + 4 * kappa**2 * a * b)
    drop = 2 * kappa * a * b / (B + root)
    return drop * D / (delta * h)


surface_decade = (time_by_quadrature(film_rate, low)
                  - time_by_quadrature(film_rate, high))
surface_growth = gamma / (1 - gamma * h * delta / D)
close(surface_decade, np.log(10) / surface_growth, 1e-3)

# Film transport, slow step in the bulk; third variable is N2O4,
# assumed not to react back with water before it reaches the wafer
m = D / (delta * h)


def bulk_step(t, y):
    r = k * y[0] * y[1]
    return [-r, -r + 2 * m * y[2], r - m * y[2]]


bulk_decade = (crossing_time(bulk_step, [a0, low, 0.0])
               - crossing_time(bulk_step, [a0, high, 0.0]))
bulk_growth = (-(gamma + m) + np.sqrt((gamma + m)**2 + 4 * m * gamma)) / 2
close(bulk_decade, np.log(10) / bulk_growth, 1e-3)

# Heating: rough reaction heat, activation energy and heat transfer
heat, activation, T0 = 7e5, 4e4, 298.15  # J/mol, J/mol, K
transfer, heat_capacity = 0.1, 4000.0    # W/(cm2 K), J/(L K)


def speedup(dT):
    return np.exp(activation / sc.R * (1 / T0 - 1 / (T0 + dT)))


def cooled_state(b, b0):
    base = k * (a0 + b0 - b) * b
    r = base
    for _ in range(60):
        dT = r * 1e-3 * h * heat / transfer
        r = base * speedup(dT)
    assert abs(r - base * speedup(r * 1e-3 * h * heat / transfer)) < 1e-10
    return r, r * 1e-3 * h * heat / transfer


def cooled_rate(b, b0):
    return cooled_state(b, b0)[0]


def adiabatic_rate(b, b0):
    dT = (b - b0) * heat / heat_capacity
    return k * (a0 + b0 - b) * b * speedup(dT)


cooled_shift = time_by_quadrature(cooled_rate, b_ref) - t_ref
adiabatic_shift = time_by_quadrature(adiabatic_rate, b_ref) - t_ref
hot_decade = (time_by_quadrature(adiabatic_rate, low)
              - time_by_quadrature(adiabatic_rate, high))
close(hot_decade, decade, 2e-3)
assert adiabatic_shift < cooled_shift < 0

# Other neglected effects, with rough bath values
HF, proton, Ka = 24.0, 2.0, 5e-4  # mol/L
HF_used = 6 * (b_star - b_ref) / HF
unprotonated = Ka / (Ka + proton)
gas_ratio = (b_star - b_ref) * 1000 * sc.R * T0 / sc.atm
threshold_rate = um_per_molar * k * (c_ref - b_star) * b_star * 60

print(f'initial nitric acid a0: {a0:.2f} mol/L')
print(f'rate constant k: {k:.3f} L/(mol s)')
print(f'threshold b_star: {b_star:.2f} mol/L')
print(f'liquid layer h: {h*10:.2f} mm')
print(f'early growth constant k*a0: {gamma:.4f} 1/s')
for b, t in zip(doses, integrated):
    print(f'b0 {b:.0e} mol/L: integrated {t:.2f} s, '
          f'exact {exact_time(b):.2f} s, log law {log_time(b):.2f} s')
print(f'log-law change per decade: {decade:.2f} s')
print(f'integrated change, 1e-5 to 1e-4: '
      f'{integrated[0]-integrated[1]:.2f} s')
print(f'first correction at b0=1e-3 mol/L: {correction:.4f} s')
print(f'reference dose for lines below: {b_ref:.0e} mol/L')
print(f'reference induction time: {t_ref/60:.2f} min')
print(f'unlimited-nitric induction time: {t_unlimited:.2f} s')
print(f'depletion delay at threshold: {delay:.2f} s')
print(f'time of isothermal lossless maximum etch rate: {t_peak:.2f} s')
print(f'silicon molar volume: {molar_volume:.3f} cm3/mol')
print(f'etched depth at threshold: {depth:.3f} um')
print(f'etch rate at threshold: {threshold_rate:.3f} um/min')
print(f'isothermal lossless maximum etch rate: {peak_rate*60:.3f} um/min')
print(f'depth at full lossless nitric conversion: {um_per_molar*a0:.2f} um')
print(f'second-order time ratio, b0 1e-5/1e-4: {second_ratio:.3f}')
print(f'uncatalysed constant k0: {k0:.1e} 1/s')
print(f'equivalent seed beta: {beta:.1e} mol/L')
print(f'induction ceiling at b0=0: {ceiling:.2f} s')
print(f'seeded induction at b0=1e-5 mol/L: {seeded_low:.2f} s')
print(f'assumed HNO2 loss constant: {loss:.1e} 1/s')
print(f'change per decade with loss: {loss_decade:.2f} s')
print(f'film thickness: {delta*1e4:.1f} um; D: {D:.1e} cm2/s')
print(f'film diffusion time delta^2/D: {delta**2/D:.3f} s')
print(f'surface-step growth constant: {surface_growth:.5f} 1/s')
print(f'surface-step change per decade: {surface_decade:.2f} s')
print(f'bulk-step transfer constant m: {m:.3f} 1/s')
print(f'bulk-step growth constant, no back-reaction: {bulk_growth:.5f} 1/s')
print(f'bulk-step change per decade, no back-reaction: {bulk_decade:.2f} s')
print(f'assumed reaction heat: {heat/1000:.0f} kJ/mol Si')
print(f'assumed activation energy: {activation/1000:.0f} kJ/mol')
print(f'assumed heat transfer: {transfer:.2f} W/(cm2 K)')
print(f'assumed heat capacity: {heat_capacity/1000:.1f} kJ/(L K)')
print(f'bath temperature: {T0:.2f} K')
print(f'cooled temperature rise at threshold: '
      f'{cooled_state(b_star, b_ref)[1]:.2f} K')
print(f'cooled induction shift: {cooled_shift:.2f} s')
print(f'adiabatic temperature rise at threshold: '
      f'{(b_star-b_ref)*heat/heat_capacity:.2f} K')
print(f'adiabatic induction shift: {adiabatic_shift:.2f} s')
print(f'adiabatic small-dose change per decade: {hot_decade:.2f} s')
print(f'assumed HF: {HF:.1f} mol/L; used at threshold: {100*HF_used:.2f} %')
print(f'HF used at full lossless conversion: {100*6*a0/HF:.1f} %')
print(f'assumed H+: {proton:.1f} mol/L; HNO2 Ka: {Ka:.1e} mol/L')
print(f'unprotonated nitrite: {100*unprotonated:.3f} %')
print(f'H2 gas/liquid volume at threshold, 1 atm: {gas_ratio:.2f}')
print('done: every assertion held')
```

Output:

```
initial nitric acid a0: 2.00 mol/L
rate constant k: 0.010 L/(mol s)
threshold b_star: 0.10 mol/L
liquid layer h: 1.00 mm
early growth constant k*a0: 0.0200 1/s
b0 1e-05 mol/L: integrated 463.08 s, exact 463.08 s, log law 463.08 s
b0 1e-04 mol/L: integrated 347.93 s, exact 347.93 s, log law 347.95 s
b0 1e-03 mol/L: integrated 232.68 s, exact 232.68 s, log law 232.82 s
b0 1e-02 mol/L: integrated 116.85 s, exact 116.85 s, log law 117.69 s
log-law change per decade: 115.13 s
integrated change, 1e-5 to 1e-4: 115.15 s
first correction at b0=1e-3 mol/L: -0.1427 s
reference dose for lines below: 1e-04 mol/L
reference induction time: 5.80 min
unlimited-nitric induction time: 345.39 s
depletion delay at threshold: 2.56 s
time of isothermal lossless maximum etch rate: 495.15 s
silicon molar volume: 12.059 cm3/mol
etched depth at threshold: 1.205 um
etch rate at threshold: 1.375 um/min
isothermal lossless maximum etch rate: 7.236 um/min
depth at full lossless nitric conversion: 24.12 um
second-order time ratio, b0 1e-5/1e-4: 10.006
uncatalysed constant k0: 1.0e-08 1/s
equivalent seed beta: 1.0e-06 mol/L
induction ceiling at b0=0: 578.21 s
seeded induction at b0=1e-5 mol/L: 458.31 s
assumed HNO2 loss constant: 1.0e-03 1/s
change per decade with loss: 121.19 s
film thickness: 10.0 um; D: 2.0e-05 cm2/s
film diffusion time delta^2/D: 0.050 s
surface-step growth constant: 0.02222 1/s
surface-step change per decade: 103.62 s
bulk-step transfer constant m: 0.200 1/s
bulk-step growth constant, no back-reaction: 0.01689 1/s
bulk-step change per decade, no back-reaction: 136.36 s
assumed reaction heat: 700 kJ/mol Si
assumed activation energy: 40 kJ/mol
assumed heat transfer: 0.10 W/(cm2 K)
assumed heat capacity: 4.0 kJ/(L K)
bath temperature: 298.15 K
cooled temperature rise at threshold: 1.44 K
cooled induction shift: -3.85 s
adiabatic temperature rise at threshold: 17.48 K
adiabatic induction shift: -37.95 s
adiabatic small-dose change per decade: 115.09 s
assumed HF: 24.0 mol/L; used at threshold: 2.50 %
HF used at full lossless conversion: 50.0 %
assumed H+: 2.0 mol/L; HNO2 Ka: 5.0e-04 mol/L
unprotonated nitrite: 0.025 %
H2 gas/liquid volume at threshold, 1 atm: 2.44
done: every assertion held
```
